# Misfit strain and the Landau coefficients of epitaxial (001) perovskite films: test program

```python
"""Landau coefficients of an epitaxial (001) perovskite film.

Result under test, for polarisation P along the film normal:
    F(P) = um^2/S + a3*P^2 + a33*P^4 + a111*P^6,   S = s11 + s12
    a3 = a1 - 2*Q12*um/S,    a33 = a11 + Q12^2/S
um: in-plane misfit strain from the unstressed cubic lattice
s11, s12, s44: compliances;  Q11, Q12, Q44: electrostriction
a1, a11, a12, a111, a112, a123: constant-stress Landau coefficients
Fixed: u1 = u2 = um, u6 = 0.  Free surface: stress 3, 4, 5 = 0.
Internal units: energy MJ/m^3 (= MPa), P in C/m^2, field MV/m.
Material parameters are rough, rounded values for lead titanate.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize, minimize_scalar

ALPHA0, T0 = 0.38, 750.0
A11, A12 = -70.0, 750.0
A111, A112, A123 = 260.0, 600.0, -3700.0
Q11, Q12, Q44 = 0.09, -0.026, 0.07
S11, S12, S44 = 8.0e-6, -2.5e-6, 9.0e-6      # 1/MPa
S = S11 + S12
UM, T_USE, THICK = -0.015, 300.0, 20.0       # -, K, nm

compliance = np.diag([S11 - S12] * 3 + [S44] * 3)
compliance[:3, :3] += S12
C = np.linalg.inv(compliance)
assert np.all(np.linalg.eigvalsh(C) > 0)
FIXED, FREE = [0, 1, 5], [2, 3, 4]


def bulk_energy(p, T):
    """Stress-free Landau energy for a general polarisation vector."""
    x, y, z = p[0]**2, p[1]**2, p[2]**2
    return (ALPHA0 * (T - T0) * (x + y + z)
            + A11 * (x*x + y*y + z*z) + A12 * (x*y + y*z + z*x)
            + A111 * (x**3 + y**3 + z**3)
            + A112 * (x*x*(y + z) + y*y*(z + x) + z*z*(x + y))
            + A123 * x*y*z)


def relaxed_elastic(p, um):
    """Elastic energy, stress and strain after relaxing u3, u4, u5."""
    x, y, z = p[0]**2, p[1]**2, p[2]**2
    u0 = np.array([Q11*x + Q12*(y + z), Q11*y + Q12*(z + x),
                   Q11*z + Q12*(x + y),
                   Q44*p[1]*p[2], Q44*p[0]*p[2], Q44*p[0]*p[1]])
    e = np.zeros(6)
    e[FIXED] = np.array([um, um, 0.0]) - u0[FIXED]
    e[FREE] = -np.linalg.solve(C[np.ix_(FREE, FREE)],
                               C[np.ix_(FREE, FIXED)] @ e[FIXED])
    stress = C @ e
    return 0.5 * e @ stress, stress, e + u0


def film_energy(p, um, T):
    return bulk_energy(p, T) + relaxed_elastic(p, um)[0]


def film_normal(P, um=UM, T=T_USE):
    return film_energy((0.0, 0.0, P), um, T)


def free_normal(P, T=T_USE):
    return bulk_energy((0.0, 0.0, P), T)


def slope(f, P, h=1e-4):
    return (f(P + h) - f(P - h)) / (2 * h)


def curvature(f, P, h=1e-3):
    return (f(P + h) - 2 * f(P) + f(P - h)) / h**2


def numerical_minimum(f):
    return minimize_scalar(f, bounds=(0.3, 1.1), method="bounded",
                           options={"xatol": 1e-10}).x


# Formulas under test
def film_coefficients(um, T):
    return ALPHA0*(T - T0) - 2*Q12*um/S, A11 + Q12**2/S


def polarisation(a, b):
    return np.sqrt((-b + np.sqrt(b*b - 3*a*A111)) / (3*A111))


def stiffness(a, b, P):
    return 2*a + 12*b*P**2 + 30*A111*P**4


def switching_field(a, b):
    x = (-6*b + np.sqrt(36*b*b - 60*a*A111)) / (30*A111)
    P = np.sqrt(x)
    return -(2*a*P + 4*b*P**3 + 6*A111*P**5)


def film_transition(um):
    return T0 + 2*Q12*um/(ALPHA0*S)


def permittivity(stiff):
    return 1 + 1/(epsilon_0 * stiff * 1e6)


# Symbolic test: stress road, with and without the Legendre terms
P, um, a1, a11, a111, q11, q12, s11, s12, t1, t2, u3 = sp.symbols(
    "P um a1 a11 a111 Q11 Q12 s11 s12 t1 t2 u3")
G0 = a1*P**2 + a11*P**4 + a111*P**6
G = (G0 - s11*(t1**2 + t2**2)/2 - s12*t1*t2 - q12*(t1 + t2)*P**2)
sol = sp.solve([-sp.diff(G, t1) - um, -sp.diff(G, t2) - um],
               [t1, t2], dict=True)[0]
target2 = a1 - 2*q12*um/(s11 + s12)
target4 = a11 + q12**2/(s11 + s12)


def coefficient(expr, n):
    return sp.diff(expr, P, n).subs(P, 0) / sp.factorial(n)


mixed = (G + um*(t1 + t2)).subs(sol)
naive = G.subs(sol)
assert sp.simplify(coefficient(mixed, 2) - target2) == 0
assert sp.simplify(coefficient(mixed, 4) - target4) == 0
assert sp.simplify(coefficient(mixed, 6) - a111) == 0
assert sp.simplify(coefficient(naive, 2) - a1) == 0
assert sp.simplify(coefficient(naive, 4) - target4) == 0

# Symbolic test: strain road, clamped coefficients and relaxed u3
det = (s11 - s12)*(s11 + 2*s12)
c11, c12 = (s11 + s12)/det, -s12/det
g11 = c11*q11 + 2*c12*q12
g12 = c12*q11 + (c11 + c12)*q12
clamped4 = (a11 + c11*(q11**2 + 2*q12**2)/2
            + c12*(2*q11*q12 + q12**2))
H = (a1*P**2 + clamped4*P**4 + a111*P**6
     + c11*(2*um**2 + u3**2)/2 + c12*(um**2 + 2*um*u3)
     - g11*u3*P**2 - 2*g12*um*P**2)
u3_min = sp.solve(sp.diff(H, u3), u3)[0]
relaxed = H.subs(u3, u3_min)
assert sp.simplify(coefficient(relaxed, 2) - target2) == 0
assert sp.simplify(coefficient(relaxed, 4) - target4) == 0
assert sp.simplify(coefficient(relaxed, 2)
                   - (a1 - 2*um*(g12 - c12*g11/c11))) == 0
assert sp.simplify(coefficient(relaxed, 4)
                   - (clamped4 - g11**2/(2*c11))) == 0

# Coefficients extracted from the full six-component strain energy
p_grid = np.linspace(0, 1, 15)
for strain in (-0.02, -0.015, 0.01):
    values = [film_normal(p, strain) for p in p_grid]
    fit = np.polyfit(p_grid**2, values, 4)[::-1]
    a, b = film_coefficients(strain, T_USE)
    assert np.allclose(fit, [strain**2/S, a, b, A111, 0], atol=1e-6)

# Minimum, stress, stiffness and uniform switching field
a_free = ALPHA0*(T_USE - T0)
a_film, b_film = film_coefficients(UM, T_USE)
P_free = polarisation(a_free, A11)
P_film = polarisation(a_film, b_film)
assert abs(numerical_minimum(free_normal) - P_free) < 1e-5
assert abs(numerical_minimum(film_normal) - P_film) < 1e-5
_, stress, strain_state = relaxed_elastic((0, 0, P_film), UM)
sigma = (UM - Q12*P_film**2)/S
assert np.allclose(stress, [sigma, sigma, 0, 0, 0, 0], atol=1e-6)
d_um = 1e-5
work = (film_normal(P_film, UM + d_um)
        - film_normal(P_film, UM - d_um))/(2*d_um)
assert abs(work - 2*sigma) < 1e-3
K_free = stiffness(a_free, A11, P_free)
K_film = stiffness(a_film, b_film, P_film)
assert abs(curvature(free_normal, P_free)/K_free - 1) < 1e-4
assert abs(curvature(film_normal, P_film)/K_film - 1) < 1e-4
E_free = switching_field(a_free, A11)
E_film = switching_field(a_film, b_film)
for f, field in ((free_normal, E_free), (film_normal, E_film)):
    peak = max(-slope(f, p) for p in np.linspace(0.2, 0.8, 1201))
    assert abs(peak - field) < 0.01

# Matching misfit: same polarisation, no stress, larger stiffness
um_match = Q12*P_free**2


def matched(p):
    return film_normal(p, um_match)


assert abs(numerical_minimum(matched) - P_free) < 1e-5
assert abs(relaxed_elastic((0, 0, P_free), um_match)[1][0]) < 1e-6
gain = curvature(matched, P_free) - curvature(free_normal, P_free)
assert abs(gain/(8*Q12**2*P_free**2/S) - 1) < 1e-3

# Transition temperature and jump found from the global minimum
fine = np.linspace(0, 1, 2001)


def find_transition(elastic):
    def energy(T):
        return bulk_energy((0.0, 0.0, fine), T) + elastic
    low, high = 500.0, 1600.0
    for _ in range(50):
        mid = (low + high)/2
        e = energy(mid)
        if e[1:].min() < e[0]:
            low = mid
        else:
            high = mid
    return low, fine[np.argmin(energy(low - 0.1))]


T_free = T0 + A11**2/(4*ALPHA0*A111)
jump_free = np.sqrt(-A11/(2*A111))
T_num, jump_num = find_transition(0.0)
assert abs(T_num - T_free) < 0.05
assert abs(jump_num - jump_free) < 0.005
for strain in (-0.01, UM):
    profile = np.array([relaxed_elastic((0, 0, p), strain)[0]
                        for p in fine])
    T_num, jump_num = find_transition(profile)
    assert abs(T_num - film_transition(strain)) < 0.05
    assert jump_num < 0.03

# Stability against in-plane polarisation


def in_plane_coefficient(P3):
    return (a_free + A12*P3**2 + A112*P3**4
            - (Q11 + Q12)*(UM - Q12*P3**2)/S)


h = 1e-3
for P3 in (0.0, 0.5, P_film):
    base = film_energy((0, 0, P3), UM, T_USE)
    for direction in ((1, 0), (np.sqrt(0.5), np.sqrt(0.5))):
        tilted = (h*direction[0], h*direction[1], P3)
        num = (film_energy(tilted, UM, T_USE) - base)/h**2
        assert abs(num - in_plane_coefficient(P3)) < 0.02
path = [in_plane_coefficient(p) for p in np.linspace(0, P_film, 201)]
assert min(path) > 0

# Search over all polarisation directions, free crystal and film
rng = np.random.default_rng(4)
starts = list(rng.uniform(-0.8, 0.8, (14, 3)))
starts += [np.array([0.02, 0.01, 0.7]), np.array([0.7, 0.02, 0.01])]
free_best = min((minimize(bulk_energy, s, args=(T_USE,))
                 for s in starts), key=lambda r: r.fun)
film_best = min((minimize(film_energy, s, args=(UM, T_USE))
                 for s in starts), key=lambda r: r.fun)
assert abs(free_best.fun - free_normal(P_free)) < 1e-5
assert abs(film_best.fun - film_normal(P_film)) < 1e-5
assert np.max(np.abs(film_best.x[:2])) < 1e-3

# Series gap g = thickness / relative permittivity, in nm


def gap_coefficient(g):
    return 1e-6*g/(2*epsilon_0*(THICK + g))


def gap_field(g, p):
    """Film field from zero total voltage and continuous D."""
    matrix = np.array([[THICK, g], [-1.0, 1.0]])
    return np.linalg.solve(matrix, [0.0, p/epsilon_0*1e-6])[0]


gap_metal = 2*0.01
gap_oxide = 1.0/3.9
da_metal = gap_coefficient(gap_metal)
da_oxide = gap_coefficient(gap_oxide)
P_metal = polarisation(a_film + da_metal, b_film)
root = brentq(lambda p: slope(film_normal, p) - gap_field(gap_metal, p),
              0.4, 1.0)
assert abs(root - P_metal) < 1e-5
assert all(slope(film_normal, p) > gap_field(gap_oxide, p)
           for p in np.linspace(0.01, 1.0, 200))

# Further neglected effects
T_film = film_transition(UM)
thermal_strain = 2e-6*(T_film - T_USE)
thermal_shift = abs(film_transition(UM + thermal_strain) - T_film)
P_relaxed = polarisation(*film_coefficients(0.9*UM, T_USE))
P_hot = polarisation(*film_coefficients(UM, 400.0))
BREAKDOWN = 1.5                              # MV/cm, rough
clamped_quartic = A11 + 0.5*np.array([Q12, Q12, Q11]) @ C[:3, :3] @ \
    np.array([Q12, Q12, Q11])
assert A11 < b_film < clamped_quartic


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUT (rough); a1 = alpha0*(T-T0)")
print(f"alpha0 {ALPHA0} MJ m/(C^2 K), T0 {T0:.0f} K")
print(f"a11 {A11:.0f}, a12 {A12:.0f} MJ m^5/C^4")
print(f"a111 {A111:.0f}, a112 {A112:.0f}, a123 {A123:.0f} MJ m^9/C^6")
print(f"Q11 {Q11}, Q12 {Q12}, Q44 {Q44} m^4/C^2")
print(f"s11 {S11*1e6:.1f}, s12 {S12*1e6:.1f}, s44 {S44*1e6:.1f} 1/TPa")
print(f"misfit {UM*100:.1f} %, T {T_USE:.0f} K, d {THICK:.0f} nm")
print("COEFFICIENTS")
show("a1 free", a_free, "MJ m/C^2")
show("shift -2*Q12*um/S", -2*Q12*UM/S, "MJ m/C^2")
show("a3 film", a_film, "MJ m/C^2")
show("shift Q12^2/S", Q12**2/S, "MJ m^5/C^4")
show("a33 film", b_film, "MJ m^5/C^4")
show("quartic, all strains clamped", clamped_quartic, "MJ m^5/C^4")
print("FREE CRYSTAL AND FILM")
show("transition, free", T_free, "K")
show("jump of P there, free", 100*jump_free, "uC/cm^2")
show("transition, film (continuous)", T_film, "K")
show("P free", 100*P_free, "uC/cm^2", 2)
show("P film", 100*P_film, "uC/cm^2", 2)
show("matching misfit", 100*um_match, "%", 3)
show("in-plane film stress", sigma, "MPa")
show("permittivity free", permittivity(K_free), "(relative)")
show("permittivity film", permittivity(K_film), "(relative)")
show("uniform switching field free", E_free/100, "MV/cm", 2)
show("uniform switching field film", E_film/100, "MV/cm", 2)
show("in-plane coefficient at P film", path[-1], "MJ m/C^2")
show("its least value, P film to 0", min(path), "MJ m/C^2")
show("free-crystal well depth", -free_best.fun, "MJ/m^3", 2)
print("MISFIT SCAN: um %, a3 MJ m/C^2, T K, P uC/cm^2,")
print("  stress MPa, excess energy MJ/m^3")
for strain in (-0.02, -0.015, -0.01):
    a, b = film_coefficients(strain, T_USE)
    p = polarisation(a, b)
    excess = film_normal(p, strain) - free_best.fun
    assert excess > 0
    print(f"  {100*strain:.1f}, {a:.1f}, {film_transition(strain):.0f}, "
          f"{100*p:.2f}, {(strain - Q12*p*p)/S:.0f}, {excess:.3f}")
print("NEGLECTED EFFECTS")
print("electrodes: 0.01 nm effective screening length each (rough)")
show("  added to a3", da_metal, "MJ m/C^2")
show("  P film becomes", 100*P_metal, "uC/cm^2")
show("  depolarising field", gap_field(gap_metal, P_metal)/100,
     "MV/cm", 2)
show("  transition falls by", da_metal/ALPHA0, "K", 0)
show("1 nm SiO2 (3.9) adds to a3", da_oxide, "MJ m/C^2")
show("  a3 then (uniform P = 0)", a_film + da_oxide, "MJ m/C^2")
print("thermal expansion mismatch 2e-6 1/K (rough)")
show("  misfit change up to transition", 100*thermal_strain, "%", 2)
show("  transition moves by about", thermal_shift, "K", 0)
show("P if 10 % of misfit relaxes", 100*P_relaxed, "uC/cm^2")
show("  transition then", film_transition(0.9*UM), "K", 0)
show("P film at 400 K", 100*P_hot, "uC/cm^2")
show("breakdown field (rough input)", BREAKDOWN, "MV/cm")
show("switching/breakdown field", E_film/100/BREAKDOWN, "(ratio)", 2)
show("out-of-plane strain", 100*strain_state[2], "%", 2)
show("|Q12| at which a33 = 0", np.sqrt(-A11*S), "m^4/C^2", 4)
print("no test failed")
```

It prints:

```
INPUT (rough); a1 = alpha0*(T-T0)
alpha0 0.38 MJ m/(C^2 K), T0 750 K
a11 -70, a12 750 MJ m^5/C^4
a111 260, a112 600, a123 -3700 MJ m^9/C^6
Q11 0.09, Q12 -0.026, Q44 0.07 m^4/C^2
s11 8.0, s12 -2.5, s44 9.0 1/TPa
misfit -1.5 %, T 300 K, d 20 nm
COEFFICIENTS
a1 free: -171.0 MJ m/C^2
shift -2*Q12*um/S: -141.8 MJ m/C^2
a3 film: -312.8 MJ m/C^2
shift Q12^2/S: 122.9 MJ m^5/C^4
a33 film: 52.9 MJ m^5/C^4
quartic, all strains clamped: 437.4 MJ m^5/C^4
FREE CRYSTAL AND FILM
transition, free: 762.4 K
jump of P there, free: 36.7 uC/cm^2
transition, film (continuous): 1123.2 K
P free: 75.27 uC/cm^2
P film: 75.44 uC/cm^2
matching misfit: -1.473 %
in-plane film stress: -37.1 MPa
permittivity free: 68.0 (relative)
permittivity film: 50.9 (relative)
uniform switching field free: 1.58 MV/cm
uniform switching field film: 2.38 MV/cm
in-plane coefficient at P film: 452.5 MJ m/C^2
its least value, P film to 0: 3.5 MJ m/C^2
free-crystal well depth: 72.07 MJ/m^3
MISFIT SCAN: um %, a3 MJ m/C^2, T K, P uC/cm^2,
  stress MPa, excess energy MJ/m^3
  -2.0, -360.1, 1248, 78.42, -729, 3.829
  -1.5, -312.8, 1123, 75.44, -37, 0.010
  -1.0, -265.5, 999, 72.08, 638, 3.030
NEGLECTED EFFECTS
electrodes: 0.01 nm effective screening length each (rough)
  added to a3: 56.4 MJ m/C^2
  P film becomes: 71.4 uC/cm^2
  depolarising field: -0.81 MV/cm
  transition falls by: 148 K
1 nm SiO2 (3.9) adds to a3: 714.8 MJ m/C^2
  a3 then (uniform P = 0): 402.0 MJ m/C^2
thermal expansion mismatch 2e-6 1/K (rough)
  misfit change up to transition: 0.16 %
  transition moves by about: 41 K
P if 10 % of misfit relaxes: 74.5 uC/cm^2
  transition then: 1086 K
P film at 400 K: 72.8 uC/cm^2
breakdown field (rough input): 1.5 MV/cm
switching/breakdown field: 1.58 (ratio)
out-of-plane strain: 5.14 %
|Q12| at which a33 = 0: 0.0196 m^4/C^2
no test failed
```
